# Electron counting on the GaAs(001) beta2(2x4) surface

## Problem

The beta2(2x4) reconstruction of As-rich GaAs(001) repeats after two surface lattice constants along $[\bar110]$ and four along $[110]$. Starting from an As-terminated crystal, it is built as follows.

- The top As layer has eight sites per cell. Two adjacent As dimers, with their axes along $[\bar110]$, are kept. The other four As atoms are missing.
- In the second layer, the Ga atoms that have lost both of their upper As neighbours are missing too.
- In the trench this opens, third-layer As atoms that have lost both upper bonds pair into dimers, again along $[\bar110]$.

(a) Find the numbers of As dangling bonds, Ga dangling bonds and As–As bonds per cell.

(b) Decide whether a neutral surface has the right number of electrons to fill every As dangling bond and leave every Ga dangling bond empty.

(c) Show in a simple Hamiltonian what a balanced count implies for the spectrum, and under what condition.

(d) For an n-type layer doped to $10^{17}\ \mathrm{cm^{-3}}$, estimate the charge that a given band bending moves to the surface. Separately, estimate how many electrons heat excites between the dangling levels of an isolated neutral surface.

## Hints

1. Put a Ga atom at the origin and write its four bond vectors. Project them on $[110]$ and $[\bar110]$. The upper and lower bonds lie in different planes.
2. In the bulk each atom shares its valence electrons equally among four bonds. Find the share of As and of Ga.
3. An As–As bond receives two As shares. Compare their sum with what a bond can hold.
4. For (c), treat the coupling between hybrids on the same atom as a perturbation, and ask how far it can move any eigenvalue.
5. For (d), convert one electron per cell into a sheet density first.

## Solution

### (a) The dangling bonds

Let $a$ be the cubic lattice constant and $s=a/\sqrt2$ the surface lattice constant. With Ga at the origin, its As neighbours are at

$$\tfrac a4(1,1,1),\quad \tfrac a4(-1,-1,1),\quad \tfrac a4(1,-1,-1),\quad \tfrac a4(-1,1,-1).$$

The first two point up. Their projections on the unit vector $(1,1,0)/\sqrt2$ are $\pm 2a/(4\sqrt2)=\pm s/2$, and their projections on $(-1,1,0)/\sqrt2$ vanish. The last two point down, and for them the roles are exchanged. So Ga bonds upward along $\pm[110]$ and downward along $\pm[\bar110]$. An As atom sees the same bonds from the other end: it bonds downward along $\pm[110]$ and upward along $\pm[\bar110]$. This is why As atoms that lose their upper bonds can dimerize along $[\bar110]$.

Measure the position $y$ along $[110]$ in units of $s$. The top As rows lie at $y=0,1,2,3$, with two atoms per row in the cell. The Ga rows lie half-way between, and each Ga atom is bonded to one As atom on either side. Keep the As rows at $y=0$ and $1$. Then:

- Ga at $y=1/2$ keeps both upper bonds;
- Ga at $y=3/2$ keeps one, to $y=1$;
- Ga at $y=5/2$ keeps none and is removed;
- Ga at $y=7/2$ keeps one, to the periodic image of $y=0$.

Six Ga atoms remain. The rows at $3/2$ and $7/2$ hold two atoms each, with one broken bond per atom, which gives four Ga dangling bonds. A count of bond ends agrees: six Ga atoms have $6\times2=12$ upper hybrids, and four top As atoms use $4\times2=8$ of them.

The two missing Ga atoms had two lower bonds each, so four As hybrids are left open in the third layer. They belong to the two As atoms at $y=5/2$, each of which has lost both upper bonds. Their dimer uses one hybrid from each atom and leaves one dangling. On the top layer, each of the four As atoms has two upper hybrids, one in its dimer and one dangling. Hence

$$N_{\rm As}=4+2=6,\qquad N_{\rm Ga}=4,\qquad N_{\rm dim}=2+1=3 .$$

### (b) The electron balance

Arsenic has five valence electrons and gallium three. Sharing them equally among four tetrahedral hybrids gives $5/4$ per As hybrid and $3/4$ per Ga hybrid. A Ga–As bond then holds $5/4+3/4=2$ electrons and is full, with nothing left over.

The dangling hybrids bring

$$6\times\tfrac54+4\times\tfrac34=7.5+3=10.5$$

electrons, while filling six As dangling bonds takes $6\times2=12$. The ten dangling bonds by themselves are therefore 1.5 electrons short. The rest comes from the dimers. An As–As bond receives $2\times5/4=5/2$ electrons but holds two, so each releases $1/2$. With three dimers,

$$N_{\rm avail}=\tfrac54N_{\rm As}+\tfrac34N_{\rm Ga}+\tfrac12N_{\rm dim}
=7.5+3+1.5=12=2N_{\rm As}.$$

The balance is exact: six As dangling bonds are filled, four Ga dangling bonds are empty, and no electron is missing or left over.

The fractional shares are a bookkeeping device, so it is worth repeating the count with whole atoms in the top two layers, keeping the shares only where the region is cut from the bulk. Take the four top As atoms (20 electrons), the six Ga atoms (18), and the upper two hybrids of all eight third-layer As atoms ($16\times5/4=20$), 58 electrons in all. The bonds in this region are 8 between top As and Ga, 12 between Ga and third-layer As, and 3 in dimers. These 23 bonds take 46 electrons, and $58-46=12$ remain.

The rule assumes a neutral, undoped, defect-free surface at zero temperature, on which As dangling levels lie below Ga dangling levels. It tells whether the surface can avoid partly filled dangling bonds. It does not give the surface energy.

### (c) What the balance means for the spectrum

Give every atom four hybrids, with energy $E_{\rm As}=-2$ eV or $E_{\rm Ga}=2$ eV, and couple the two hybrids of each bond by $V_2=-4$ eV. These are round model values. At first leave hybrids on the same atom uncoupled. The Hamiltonian $H_0$ then splits into small blocks:

- A Ga–As bond has mean energy zero and levels $\pm\sqrt{2^2+4^2}=\pm4.47$ eV.
- An As–As bond has levels $-2\pm4$, that is $-6$ and $+2$ eV.
- Dangling hybrids stay at $-2$ eV (As) and $+2$ eV (Ga).

In a slab, the lower face also needs closing. Let it end in Ga, and join each broken bond to a cap orbital at zero energy carrying $2-3/4=5/4$ electrons. A capped bond has levels $1\pm\sqrt{1^2+4^2}$, that is $-3.12$ and $5.12$ eV, outside the interval between $-2$ and $2$ eV. If the bonding levels and the As dangling levels are filled, the gap of $H_0$ is therefore $G_0=2-(-2)=4$ eV.

Hybrids on one atom are in fact coupled. A tetrahedral hybrid is $h_i=(s+\sqrt3\,p_i)/2$, where $p_i$ is the p orbital along bond $i$. Two bond directions have cosine $-1/3$, so

$$V_1=\langle h_i|H|h_j\rangle=\tfrac14\left(\varepsilon_s+3\varepsilon_p\cos\theta_{ij}\right)=\tfrac14(\varepsilon_s-\varepsilon_p)<0,$$

because the s level lies below the p level. On each atom this adds a $4\times4$ matrix with zeros on the diagonal and $V_1$ elsewhere. The vector $(1,1,1,1)$ has eigenvalue $3V_1$. The three vectors whose components sum to zero have eigenvalue $-V_1$. On the caps the added term is zero. The whole perturbation $V$ thus has its spectrum between $3V_1$ and $-V_1=|V_1|$.

For any state $\psi$ of unit norm,

$$\langle\psi|H_0|\psi\rangle-3|V_1|\le\langle\psi|H_0+V|\psi\rangle\le\langle\psi|H_0|\psi\rangle+|V_1| .$$

By the min–max principle, the same inequalities hold for each eigenvalue taken in order. The highest filled level rises by at most $|V_1|$, and the lowest empty one falls by at most $3|V_1|$. Therefore

$$G\ge G_0-4|V_1| .$$

The limits do not depend on the surface wave vector, so they hold across the surface Brillouin zone. As long as the right-hand side is positive, no level crosses the gap and the count made from separate bonds survives.

For $V_1=-0.8$ eV, filled levels stay below $-2+0.8=-1.2$ eV and empty ones above $2-2.4=-0.4$ eV. The guaranteed gap is $0.8$ eV. A six-layer beta2 slab has 186 valence electrons and 87 bonds, dimers and caps included. Its 87 bonding levels and 6 As dangling levels make 93 states, which hold $2\times93=186$ electrons. Diagonalization at a general wave vector, counting levels below $-0.8$ eV, confirmed this number.

The computed gap on a $2\times2$ mesh of wave vectors is 3.07 eV, well above the bound. It does not change to four decimals in eV on a $4\times4$ mesh, and it shifts by $-0.0003$ eV with eight layers. With the mixing doubled to $-1.6$ eV, the bound is $4-6.4=-2.4$ eV and guarantees nothing, yet the computed gap of the six-layer slab is still open, at 1.27 eV. This value is not converged with thickness: it falls to 0.83 eV with 24 layers, because the lowest empty level turns into a bulk-like state, raised by confinement, as the slab thickens: its weight on the top three layers drops from 0.74 with six layers to 0.03 with 24. In a thick slab that level tends to the bulk conduction edge of the model, $\sqrt{20}-4.8=-0.33$ eV, and the gap tends to about 0.76 eV.

The words "filled" and "empty" refer to levels, and the charge on a hybrid is slightly different. At $V_1=-0.8$ eV an As dangling hybrid holds 1.95 electrons on average and a Ga one 0.03. Without mixing, each dangling hybrid is itself an eigenstate and the values are 2 and 0, so in this model the difference is due to $V_1$.

None of these gaps predicts that of GaAs. The s–p separation in the real atoms is roughly 6 to 10 eV, which puts $|V_1|$ near 1.5 to 2.5 eV, outside the guaranteed range. At $|V_1|=2$ eV, with the other model values unchanged, the bulk conduction edge $\sqrt{20}-6=-1.53$ eV lies below the highest As dangling level, near $-0.77$ eV, and the gap closes in a thick slab. The model with these round values therefore cannot establish that the real surface has a gap. The model also omits atomic relaxation and charge self-consistency. It shows how the count fixes the filling, and when that conclusion is protected.

### (d) An n-type layer

Take rough typical values: $a=0.565$ nm, relative permittivity 13, and an upward surface band bending of $\phi=0.7$ V, which places the Fermi level near mid-gap. The cell measures $2s\times4s=0.799\times1.598$ nm, so its area is $8s^2=4a^2=1.277\ \mathrm{nm^2}$. One electron per cell corresponds to

$$\frac{1}{1.277\times10^{-14}\ \mathrm{cm^2}}=7.83\times10^{13}\ \mathrm{cm^{-2}} .$$

**Doping.** Suppose the donors, of density $N$, are stripped of their electrons to a depth $W$. The field falls linearly from $qNW/\varepsilon$ at the surface to zero at $W$, so the potential drop is $\phi=qNW^2/(2\varepsilon)$. Solving for $W$, the charge moved to the surface per unit area, in electrons, is

$$n_s=NW=\sqrt{\frac{2\varepsilon N\phi}{q}}
=\sqrt{\frac{2\times13\times8.854\times10^{-14}\times10^{17}\times0.7}{1.602\times10^{-19}}}\ \mathrm{cm^{-2}}
=1.00\times10^{12}\ \mathrm{cm^{-2}} .$$

Here $\varepsilon$ is in F/cm. Dividing by the density of cells gives 0.0128 electrons per cell, or one electron for every 78 cells. The depth is $W=n_s/N\approx100$ nm, and the estimate holds only for a layer thicker than this.

The sharp edge at $W$ neglects the tail of free electrons. If $\psi$ is the local upward bending in volts and $V_T=kT/q$, Boltzmann statistics give $\psi''=(qN/\varepsilon)(1-e^{-\psi/V_T})$. Multiplying by $2\psi'$ and integrating from the bulk, where $\psi=\psi'=0$,

$$\psi'^2=\frac{2qN}{\varepsilon}\left(\psi-V_T+V_Te^{-\psi/V_T}\right).$$

At the surface the exponential is negligible, so $\phi$ is replaced by $\phi-V_T$ in $n_s$. A numerical solution of the differential equation at 300 K gives $9.84\times10^{11}\ \mathrm{cm^{-2}}$, lower than the simple formula by 1.9 %, as expected from $V_T/(2\phi)$. The doping is 0.23 of the effective density of states of the conduction band, so degeneracy is mild, and it enters through this small tail term.

A perfect balanced surface offers no partly filled level to take these electrons. If its empty levels lie near or above the conduction-band edge, the assumed band bending requires other acceptor states, such as defects. One defect per 78 cells is enough if each takes up one electron, which requires its acceptor level to lie several $kT$ below the Fermi level. A level at the Fermi energy is only partly filled, and more defects are then needed.

**Temperature.** Now take a neutral surface that exchanges no charge with the layer below. Treat the dangling bonds as independent levels: 12 filled spin states, and 8 empty ones higher by $\Delta$. Let $\mu$ be the chemical potential measured from the filled levels. When few electrons are excited, the number of holes per cell is $12e^{-\mu/kT}$ and the number of excited electrons is $8e^{-(\Delta-\mu)/kT}$. Neutrality makes both equal to $x$. Multiplying them removes $\mu$:

$$x^2=96\,e^{-\Delta/kT},\qquad x=\sqrt{96}\,e^{-\Delta/(2kT)} .$$

Taking $\Delta$ as a rough band gap, 1.4 eV at 300 K gives $x=1.7\times10^{-11}$ per cell. At a growth temperature of 850 K, with 1.1 eV, it gives $5.4\times10^{-3}$. Solving the neutrality condition with full Fermi statistics agrees within 0.1 %. These numbers depend exponentially on $\Delta$ and are orders of magnitude only: gaps of 1.42 and 1.15 eV, closer to those of GaAs at the two temperatures, lower them by about a third, and a smaller separation would raise them. They do not give the occupation of a surface in contact with the n-type layer. There the bulk fixes the chemical potential, and the numbers of electrons and holes at the surface need not be equal.

**Beside the real case.** At fixed band bending $n_s$ grows as $\sqrt N$, so $10^{18}\ \mathrm{cm^{-3}}$ would give about 0.04 electrons per cell, still small, although the Boltzmann tail is then no longer justified. Real layers can also contain steps, vacancies and disordered dimers. Some changes of structure leave the count balanced, as Variation 2 shows for the number of top dimers. Others shift it locally, as an unpaired trench does. The effect on the average is the sum of these shifts divided by the number of cells, which this estimate does not predict.

## Variations

### 1. Why a period of four?

*Keep one missing Ga row and one trench dimer, but let the cell be $2\times n$ with $n-2$ adjacent top dimers, $n\ge3$. Which $n$ balances?*

The top layer has $2(n-2)$ As dangling bonds and the trench has two, so $N_{\rm As}=2(n-1)$. The dimers number $(n-2)+1=n-1$. There are $2(n-1)$ Ga atoms with $4(n-1)$ upper hybrids, of which the top As atoms use $4(n-2)$. This leaves $N_{\rm Ga}=4$ for every $n$. The supply is

$$\tfrac54\cdot2(n-1)+\tfrac34\cdot4+\tfrac12(n-1)=3(n-1)+3=3n,$$

and the demand is $2N_{\rm As}=4(n-1)$. The deficit, demand minus supply, is

$$D=4(n-1)-3n=n-4 .$$

Within this family, only $n=4$ balances. Each added row brings three electrons but asks for four. The $2\times3$ cell has one electron too many, which must enter a level meant to be empty. The $2\times5$ and $2\times6$ cells lack one and two, leaving holes in As dangling levels. Diagonalized slabs with the parameters of (c) gave the same deficits, $-1$, $0$, $1$ and $2$ for $n=3$ to $6$. Deficits add, so equal numbers of $2\times3$ and $2\times5$ cells balance on average if charge can pass between them.

### 2. Does the count single out beta2?

*In the 2x4 cell, keep $m$ adjacent top dimers and apply the same building rules. Then test a cell whose trench atoms stay unpaired.*

For $m=1,2,3$, the Ga rows touching at least one top As row number $m+1$. They have $4(m+1)$ upper hybrids, of which $4m$ are used, so $N_{\rm Ga}=4$. The $3-m$ missing Ga rows expose $3-m$ trench dimers. The total is three dimers and six As dangling bonds, whatever $m$ is. All three cells balance, including the beta structure with $m=3$. Choosing among them requires energies, which the count does not contain.

For $m=4$ the As layer is complete. There are eight As dangling bonds, four dimers and no Ga dangling bonds. The supply is $10+2=12$ and the demand 16, so four electrons per 2x4 area are missing. That is $3.13\times10^{14}\ \mathrm{cm^{-2}}$, about 300 times the charge that the doping in (d) supplies.

Now return to beta2 and leave the two trench atoms unpaired. There are eight As dangling bonds, four Ga dangling bonds and two dimers. The supply is $10+3+1=14$ and the demand 16, a deficit of two. Forming the trench dimer turns two dangling bonds, which ask for four electrons, into one bond, which asks for two. That saving closes the deficit. Diagonalization of these cells gave the same results: zero for $m=1,2,3$, four for $m=4$, and two for the unpaired trench. The numerical output lists each cell.

## Computed values

```
cell: As DB, Ga DB, dimers | available, required, deficit (electrons)
beta2 2x4, 2 top dimers: 6, 4, 3 | 12, 12, 0
beta 2x4, 3 top dimers: 6, 4, 3 | 12, 12, 0
2x4, 1 top dimer: 6, 4, 3 | 12, 12, 0
2x4 area, all As dimerised: 8, 0, 4 | 12, 16, 4
beta2, trench As unpaired: 8, 4, 2 | 14, 16, 2
2x3, 1 top dimer: 4, 4, 2 | 9, 8, -1
2x5, 3 top dimers: 8, 4, 4 | 15, 16, 1
2x6, 4 top dimers: 10, 4, 5 | 18, 20, 2
beta2 second-layer Ga atoms: 6
from As dangling bonds: 7.5 electrons
from Ga dangling bonds: 3 electrons
left over from dimer bonds: 1.5 electrons
slab valence electrons (6 layers, with caps): 186
slab bonds (with dimers and caps): 87
model hybrid energies As, Ga: -2, 2 eV
model bond coupling, mixing: -4, -0.8 eV
model gap without mixing: 4.000 eV
model gap with mixing: 3.068 eV (lower bound 0.800 eV)
gap shift, mesh 2x2 to 4x4: 0.0000 eV
gap shift, 6 to 8 layers: -0.0003 eV
model gap with doubled mixing -1.6 eV: 1.271 eV
mean electrons per As dangling hybrid: 1.950
mean electrons per Ga dangling hybrid: 0.033
lattice constant (rough): 0.565 nm
2x4 cell sides: 0.799 x 1.598 nm
2x4 cell area: 1.277 nm2
one electron per cell: 7.831e+13 cm^-2
deficit of fully dimerised As layer: 3.133e+14 cm^-2
doping 1e+17 cm^-3, band bending 0.7 eV, relative permittivity 13
depletion charge: 1.003e+12 cm^-2
Poisson solution: 9.842e+11 cm^-2 (-1.86 %)
depletion charge per 2x4 cell: 0.0128 electrons
cells per transferred electron: 78
doping / conduction-band density of states (mass 0.067 m_e): 0.230
thermally excited at 300 K, separation 1.4 eV: 1.705e-11 electrons per cell (formula 1.705e-11)
thermally excited at 850 K, separation 1.1 eV: 5.369e-03 electrons per cell (formula 5.372e-03)
```
